# Appendix: Delay limit of integral height feedback and the resulting slope error

An integral height loop of gain $K$ and pure delay $T$ is stable if and only if $0<KT<\pi/2$. On a surface of slope $m$ scanned at speed $v$, a stable loop settles to a height error of magnitude $|m|v/K$, which is larger than $2|m|vT/\pi$. This appendix derives both statements, then follows the error along a wall of finite width.

## 1. Premises and conventions

The tip scans in contact mode at constant lateral speed $v>0$. Heights are positive upwards, and the scanner moves the base of the cantilever.

- $h(t)$ is the height at which the tip touches the surface at its lateral position at time $t$.
- $z(t)$ is the height of the cantilever base, with its zero chosen so that $z=h$ when the deflection equals the setpoint. The recorded topograph is $z$.
- $d(t)$ is the upward deflection of the cantilever, calibrated as a length, and $d_0>0$ is its setpoint.
- $\varepsilon(t)=d(t)-d_0$ is the height error.

Four premises define the model.

1. The tip stays in contact, and neither tip nor surface is indented. A rise of the surface relative to the base then appears fully as deflection, so $\varepsilon=h-z$.
2. The cantilever deflection follows $h-z$ without dynamics of its own.
3. The controller is purely integral and is not saturated. Its gain $K$ has the dimension of inverse time.
4. All delays of sensor, computation and actuator add up to one constant $T>0$.

When the deflection exceeds the setpoint, the base must rise. With this sign convention the control law is

$$\dot z(t)=K\,\varepsilon(t-T).$$

Differentiating $\varepsilon=h-z$ and inserting the control law gives the error equation

$$\dot\varepsilon(t)=\dot h(t)-K\,\varepsilon(t-T).$$

The loop is called stable if, for $\dot h=0$, every solution with a continuous history on an interval of length $T$ tends to zero.

## 2. Characteristic equation

Measure time in units of the delay and define

$$x=\frac{t}{T},\qquad \kappa=KT .$$

On a flat surface the error equation becomes

$$\frac{d\varepsilon}{dx}=-\kappa\,\varepsilon(x-1).$$

The trial solution $\varepsilon=e^{\lambda x}$ satisfies it if and only if

$$\lambda+\kappa e^{-\lambda}=0 .$$

Write $\lambda=a+ib$ with real $a$ and $b$. The real and imaginary parts are

$$a=-\kappa e^{-a}\cos b,\qquad b=\kappa e^{-a}\sin b .$$

These two equations decide stability.

## 3. The stability interval

### Gains inside the interval are stable

Let $0<\kappa<\pi/2$, and suppose that a root has $a\ge 0$. The imaginary part gives

$$|b|\le\kappa e^{-a}\le\kappa<\frac{\pi}{2},$$

so $\cos b>0$. The real part then gives $a=-\kappa e^{-a}\cos b<0$, which contradicts the supposition. Hence every root has a negative real part.

The roots also stay a finite distance away from the imaginary axis. From $\lambda=-\kappa e^{-\lambda}$ it follows that $|\lambda|=\kappa e^{-a}$. Every root with $a\ge-1$ therefore lies in the disk $|\lambda|\le\kappa e$. The function $\lambda+\kappa e^{-\lambda}$ is analytic in the whole plane and does not vanish identically, so it has finitely many zeros in this disk. Since each of them has $a<0$, there is a number $\gamma>0$ such that all roots satisfy $a<-\gamma$.

The spectral growth theorem for linear autonomous retarded equations, with finite delay and continuous history, now applies. It states that every solution is bounded by $Ce^{-\gamma x}$, where $C$ depends on the history. Every solution tends to zero, and the loop is stable.

### The boundary gain sustains an oscillation

At $\kappa=\pi/2$ insert $\lambda=i\pi/2$:

$$\frac{i\pi}{2}+\frac{\pi}{2}e^{-i\pi/2}=\frac{i\pi}{2}-\frac{i\pi}{2}=0 .$$

The real function $\cos(\pi x/2)$ is thus a solution that does not decay. Its period is $4$ in $x$, or $4T$ in time. The loop is not stable at this gain.

### Larger gains are unstable

For $0<b<\pi$ the sine is positive, and the two real equations can be solved for $a$ and $\kappa$. Their quotient gives $a$, and the imaginary part then gives $\kappa$:

$$a=-b\cot b,\qquad \kappa(b)=\frac{b}{\sin b}\,e^{-b\cot b}.$$

The logarithmic derivative of the gain along this curve is

$$\frac{d\ln\kappa}{db}=\frac1b-2\cot b+\frac{b}{\sin^2 b}.$$

With $1/\sin^2b=1+\cot^2b$ it becomes

$$\frac{d\ln\kappa}{db}=\frac{(1-b\cot b)^2+b^2}{b}>0 .$$

The gain therefore increases strictly with $b$. Its limits follow from $b\cot b\to1$ as $b\to0$ and $b\cot b\to-\infty$ as $b\to\pi$:

$$\kappa\to\frac1e\quad(b\to0),\qquad \kappa\left(\frac{\pi}{2}\right)=\frac{\pi}{2},\qquad \kappa\to\infty\quad(b\to\pi).$$

Each $\kappa>\pi/2$ consequently belongs to one $b$ between $\pi/2$ and $\pi$. There $\cot b<0$, so $a=-b\cot b>0$. The solution $e^{ax}\cos bx$ grows without bound, and the loop is unstable.

### Zero and negative gains

For $\kappa=0$ every constant error is a solution, so the error need not vanish. For $\kappa<0$ consider the continuous function $f(\lambda)=\lambda-|\kappa|e^{-\lambda}$ on the real axis. It has $f(0)=-|\kappa|<0$ and tends to $+\infty$ as $\lambda\to\infty$. It therefore has a positive zero, which is a growing solution.

All gains are now covered:

$$\boxed{\text{The loop is stable}\iff 0<KT<\frac{\pi}{2}.}$$

## 4. Steady error on a slope

Let the surface have constant slope $m$ along the scan direction, positive when the tip climbs. Then $\dot h=mv$, and the error equation reads

$$\dot\varepsilon(t)=mv-K\,\varepsilon(t-T).$$

A constant error $\varepsilon_\infty$ requires $0=mv-K\varepsilon_\infty$, hence

$$\varepsilon_\infty=\frac{mv}{K}.$$

The delay drops out of this value because a constant has the same value one delay earlier. To see that the error reaches it, set $\eta=\varepsilon-\varepsilon_\infty$. Substitution gives

$$\dot\eta(t)=-K\,\eta(t-T),$$

which is the flat-surface equation. In a stable loop $\eta$ tends to zero, so $\varepsilon$ tends to $mv/K$ from every continuous history.

Stability requires $K<\pi/(2T)$. For $m\neq0$ this yields the bound

$$\boxed{|\varepsilon_\infty|=\frac{|m|v}{K}>\frac{2|m|vT}{\pi}.}$$

The inequality is strict, since equality would need the boundary gain, at which the loop is not stable. The right-hand side cannot be replaced by a larger one: as $K$ approaches $\pi/(2T)$ from below, $|m|v/K$ approaches $2|m|vT/\pi$.

This approach costs settling time. By the curve $\kappa(b)$ of Section 3, a loop with $1/e<\kappa<\pi/2$ has the solution $e^{-bx\cot b}\cos bx$ with $0<b<\pi/2$. As $\kappa\to\pi/2$, also $b\to\pi/2$, and the decay rate $b\cot b/T$ tends to zero.

## 5. Phase margin and scan speed

The error bound can be expressed through the phase margin. At angular frequency $\omega>0$ the open-loop response is

$$L(i\omega)=\frac{K e^{-i\omega T}}{i\omega}.$$

Its modulus $K/\omega$ equals one at $\omega=K$. There the response is

$$L(iK)=e^{-i(\pi/2+KT)} .$$

The phase margin $\varphi$ is the additional phase lag that would bring the total lag to $\pi$ at this frequency:

$$\varphi=\pi-\left(\frac{\pi}{2}+KT\right)=\frac{\pi}{2}-KT .$$

Solving for $K$ and inserting the result into the steady error gives

$$|\varepsilon_\infty|=\frac{|m|vT}{\pi/2-\varphi},\qquad 0<\varphi<\frac{\pi}{2}.$$

A larger phase margin thus means a larger slope error at fixed speed and delay.

The same relation limits the speed. If the steady error may not exceed $\delta>0$, then

$$v\le\frac{K\delta}{|m|}<\frac{\pi\delta}{2|m|T}.$$

The first bound belongs to the chosen gain. The second holds for every stable gain of this loop.

## 6. Error after the foot of a wall

A wall has finite width, so the approach to the steady error matters. Let the tip reach the foot of a rising wall at $t=0$, with $m>0$ and with zero error during the preceding delay. Write

$$\varepsilon(t)=mvT\,y(x).$$

The scaled error obeys

$$y'(x)=1-\kappa\,y(x-1)\quad(x>0),\qquad y(x)=0\quad(x\le0).$$

Its solution for $x\ge0$ is the finite sum

$$y(x)=\sum_{n=0}^{\lfloor x\rfloor}\frac{(-\kappa)^n(x-n)^{n+1}}{(n+1)!}.$$

To verify it, note first that each new term starts from zero at $x=n$, so $y$ is continuous. Differentiation gives

$$y'(x)=\sum_{n=0}^{\lfloor x\rfloor}\frac{(-\kappa)^n(x-n)^n}{n!}
=1+\sum_{n=1}^{\lfloor x\rfloor}\frac{(-\kappa)^n(x-n)^n}{n!}.$$

Put $n=k+1$ in the last sum. One factor $-\kappa$ comes out, and what remains is

$$\sum_{k=0}^{\lfloor x\rfloor-1}\frac{(-\kappa)^k(x-1-k)^{k+1}}{(k+1)!}=y(x-1).$$

This is the required equation. For $x<1$ the sum is empty and $y(x-1)=0$, so the equation holds there too. The solution is unique, because on each interval of unit length the right-hand side is known from the interval before.

## 7. Gains without overshoot

For $0<\kappa\le1/e$ the error rises monotonically. To prove this, let $g=y'$ for $x\ge0$. The sum in Section 6 shows that $g=1$ for $0\le x\le1$. For $x>1$, differentiation of the equation for $y$ gives

$$g'(x)=-\kappa\,g(x-1).$$

Define $q(x)=e^xg(x)$. On $0\le x\le1$ it equals $e^x$ and increases. For $x\ge1$, with the right-hand derivative at $x=1$,

$$q'(x)=q(x)-\kappa e\,q(x-1).$$

At $x=1$ this is $e-\kappa e>0$. Suppose that $q'$ vanishes somewhere beyond, and let $x_1>1$ be the first such point. Then $q$ increases strictly up to $x_1$, so $q(x_1)>q(x_1-1)\ge1$. Since $\kappa e\le1$,

$$q'(x_1)\ge q(x_1)-q(x_1-1)>0,$$

which is a contradiction. Hence $q$ increases for all $x\ge0$ and is positive, and so is $g=e^{-x}q$.

It follows that $y$ increases strictly. Because $1/e<\pi/2$, the loop is stable and $y$ tends to $1/\kappa$. Therefore

$$0<\varepsilon(t)<\frac{mv}{K}\qquad(t>0)$$

as long as the tip is on the wall.

Now let the wall end at time $t_w=w/v$, where $w$ is its lateral width, and let a flat top follow. Put $x_w=t_w/T$ and assume $x_w\ge1$. The end of the slope adds an equal and opposite ramp. By linearity the scaled error on the top is

$$y(x)-y(x-x_w),\qquad x>x_w .$$

It is positive because $y$ increases. Its derivative is $g(x)-g(x-x_w)$. The function $g$ equals one up to $x=1$ and decreases strictly beyond, since $g'(x)=-\kappa g(x-1)<0$. With $x>x_w\ge1$ this derivative is negative. The error thus has its maximum at the upper edge of the wall:

$$\varepsilon_{\max}=mvT\,y(x_w)<\frac{mv}{K}.$$

## 8. Falling walls, contact and retrace

On a falling wall $\dot h$ changes sign. By linearity the error changes sign as well, with the same magnitude at the same time after the wall begins. The deflection $d=d_0+\varepsilon$ then drops below the setpoint.

Assume that there is no adhesion, so that contact persists while $d>0$. For $0<\kappa\le1/e$ the magnitude of the error stays below $|m|v/K$. Contact on an isolated falling wall is therefore kept if

$$d_0\ge\frac{|m|v}{K}.$$

Retrace reverses the scan direction at the same speed, so a wall that rises in the trace falls in the retrace. At the middle of the wall both passes have spent the time $t_w/2$ on it. With $m$ taken in the trace direction and $z=h-\varepsilon$, the two recorded heights are

$$z_{\rm trace}=h-mvT\,y\left(\frac{x_w}{2}\right),\qquad
z_{\rm retrace}=h+mvT\,y\left(\frac{x_w}{2}\right).$$

Their difference at mid-wall is

$$\Delta z=2mvT\,y\left(\frac{x_w}{2}\right).$$

This assumes that each pass reaches the wall with zero error during the preceding delay.

## 9. Numerical illustration: an etched SiO₂ grating

Consider a contact-mode scan across a model SiO₂ grating with straight sidewalls. The etch depth is $H=$ 120 nm, and each wall has a lateral width $w=$ 200 nm. The scan speed is $v=$ 100 µm/s. The loop has an assumed delay $T=$ 0.1 ms and an assumed gain $K=$ 3000 s⁻¹. The setpoint deflection is assumed to be $d_0=$ 30 nm. The tip reaches each wall with zero error during the preceding delay, and adhesion is absent.

**Stability.** The product of gain and delay is $KT=$ 0.300. It lies below $\pi/2$, so the loop is stable, and also below $1/e=$ 0.368, so the error does not overshoot. With this delay the gain must stay below $\pi/(2T)=$ 1.57 × 10⁴ s⁻¹.

**Steady error and its bound.** The slope is $m=H/w=$ 0.600. The steady error and the bound for all stable gains are

- $mv/K=$ 20 nm,
- $2mvT/\pi=$ 3.82 nm.

The chosen gain gives 5.24 times the bound.

**Error at the upper edge.** The tip spends $w/v=$ 2 ms on the wall, which is $x_w=$ 20 delays. The finite sum of Section 6 gives $\varepsilon_{\max}=$ 20.0 nm. This falls short of the steady error by the fraction 6.7 × 10⁻⁵.

**Contact on the falling wall.** The deflection drops to $d_0-\varepsilon_{\max}=$ 10.0 nm. It remains positive, so the tip keeps contact.

**Trace and retrace.** At mid-wall the recorded heights differ by $\Delta z=$ 39.6 nm.

**Speed for a prescribed error.** If the steady error may not exceed $\delta=$ 2 nm, the chosen gain permits a speed of at most $K\delta/m=$ 10 µm/s. For every stable gain at this delay, the speed must stay below $\pi\delta/(2mT)=$ 52.4 µm/s.